**Thermal resistance of a plated via with and without solder**

For a via of length $L$ with isothermal ends, the program tests $R_\text{empty}=L/(k_cA_c)$ and $R_\text{filled}=L/(k_cA_c+k_sA_s)$, where $A_c$, $A_s$ are the copper and solder areas and $k_c$, $k_s$ their conductivities. A finite-volume solution of the axisymmetric heat equation, with radial flow allowed, is compared with these formulas. The program asserts that the temperature profile is linear even with a poor copper-solder bond, and that the copper's heat share and the laminate correction agree with the parallel formula. It also asserts that the resistances of an uncapped and a partly filled via lie within their expected bounds. The equivalent plating is checked by root finding and the foil resistance by quadrature. The output gives 185.2 K/W for the empty via and 144.2 K/W for the filled one, a reduction of 22.1 %. With a perfect copper-solder bond, the filled value is about 146 K/W if the solder ends are uncapped, and 155.4 K/W if the ends are isothermal but the solder fills only 75 % of the length, as one unbroken column from one end.

## Numerical verification

```python
# Result under test: a plated via of length L, outer diameter D and bore d has
#   R_empty  = L / (k_cu*A_cu)
#   R_filled = L / (k_cu*A_cu + k_sn*A_sn)
# when both end faces are isothermal. A_cu, A_sn: copper and solder areas;
# k_cu, k_sn: their thermal conductivities. SI units are used internally.
# The check solves the axisymmetric heat equation with radial flow allowed.
import numpy as np
from scipy.constants import Stefan_Boltzmann, zero_Celsius
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

L, D, plating = 1.6e-3, 0.30e-3, 25e-6
k_cu, k_sn = 400.0, 50.0
# Rough values for neglected effects and for the test cases
k_lam, k_air, pitch, foil = 0.3, 0.026, 1.0e-3, 35e-6
k_slope, T_ref, T_use = -0.07, 25.0, 100.0
thin_plating, fill_fraction, poor_bond = 20e-6, 0.75, 1e-5


def via_resistance(t, k_core, k_wall=k_cu):
    bore = D - 2 * t
    wall_area = np.pi * (D**2 - bore**2) / 4
    core_area = np.pi * bore**2 / 4
    return L / (k_wall * wall_area + k_core * core_area)


def solve_heat(r_edges, k, held, bond_face=None, bond=0.0):
    """Ends at temperatures 1 and 0 where held is True, insulated elsewhere.
    Returns cell temperatures and the heat entering each radial column."""
    nr, nz = k.shape
    dz = L / nz
    r_mid = (r_edges[1:] + r_edges[:-1]) / 2
    area = np.pi * (r_edges[1:]**2 - r_edges[:-1]**2)
    index = np.arange(nr * nz).reshape(nr, nz)
    face = r_edges[1:-1]
    radial_res = (np.log(face / r_mid[:-1])[:, None] / k[:-1]
                  + np.log(r_mid[1:] / face)[:, None] / k[1:])
    radial_res /= 2 * np.pi * dz
    if bond_face is not None:
        radius = r_edges[bond_face]
        radial_res[bond_face - 1] += bond / (2 * np.pi * radius * dz)
    axial_res = dz / 2 * (1 / k[:, :-1] + 1 / k[:, 1:]) / area[:, None]
    first = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    second = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([1 / radial_res.ravel(), 1 / axial_res.ravel()])
    hot = held * 2 * k[:, 0] * area / dz
    cold = held * 2 * k[:, -1] * area / dz
    diagonal = np.bincount(first, g, nr * nz) + np.bincount(second, g, nr * nz)
    diagonal[index[:, 0]] += hot
    diagonal[index[:, -1]] += cold
    source = np.zeros(nr * nz)
    source[index[:, 0]] = hot
    everyone = index.ravel()
    rows = np.concatenate([first, second, everyone])
    cols = np.concatenate([second, first, everyone])
    matrix = coo_matrix((np.concatenate([-g, -g, diagonal]), (rows, cols)))
    T = spsolve(matrix.tocsc(), source).reshape(nr, nz)
    return T, hot * (1 - T[:, 0])


d = D - 2 * plating
A_cu = np.pi * (D**2 - d**2) / 4
A_sn = np.pi * d**2 / 4
R_empty = via_resistance(plating, 0.0)
R_filled = via_resistance(plating, k_sn)
copper_share = k_cu * A_cu / (k_cu * A_cu + k_sn * A_sn)
assert round(R_empty) == 185 and round(R_filled) == 144

# Isothermal ends, laminate around the via, poor copper-solder bond
cell_radius = pitch / np.sqrt(np.pi)
n_sn, n_cu, n_lam, nz = 25, 10, 15, 160
edges = np.concatenate([np.linspace(0, d / 2, n_sn + 1),
                        np.linspace(d / 2, D / 2, n_cu + 1)[1:],
                        np.linspace(D / 2, cell_radius, n_lam + 1)[1:]])
k_column = np.repeat([k_sn, k_cu, k_lam], [n_sn, n_cu, n_lam])
k_map = np.repeat(k_column[:, None], nz, axis=1)
T, heat = solve_heat(edges, k_map, np.ones(len(k_column)), n_sn, poor_bond)
linear = 1 - (np.arange(nz) + 0.5) / nz
profile_error = np.max(np.abs(T - linear))
via_heat = heat[:n_sn + n_cu].sum()
R_numeric = 1 / via_heat
assert profile_error < 1e-8
assert abs(R_numeric / R_filled - 1) < 1e-7
assert abs(heat[n_sn:n_sn + n_cu].sum() / via_heat - copper_share) < 1e-7
lam_area = pitch**2 - np.pi * D**2 / 4
R_lam = L / (k_lam * lam_area)
R_with_lam = 1 / (1 / R_filled + 1 / R_lam)
assert abs(1 / heat.sum() / R_with_lam - 1) < 1e-7

# The same solver with an empty bore (air only)
k_map[:n_sn] = k_air
T, heat = solve_heat(edges, k_map, np.ones(len(k_column)))
R_empty_numeric = 1 / heat[:n_sn + n_cu].sum()
assert abs(R_empty_numeric / R_empty - 1) < 1e-3


def bare_via(refine, capped, fraction):
    ns, nc, n_axial = 25 * refine, 10 * refine, 160 * refine
    r = np.concatenate([np.linspace(0, d / 2, ns + 1),
                        np.linspace(d / 2, D / 2, nc + 1)[1:]])
    k = np.full((ns + nc, n_axial), k_cu)
    k[:ns] = k_sn
    k[:ns, int(round(fraction * n_axial)):] = k_air
    held = np.ones(ns + nc)
    if not capped:
        held[:ns] = 0
    return 1 / solve_heat(r, k, held)[1].sum()


# Cases with real radial flow; two grids show the discretization error
uncapped_coarse, R_uncapped = [bare_via(m, False, 1.0) for m in (1, 2)]
partial_coarse, R_partial = [bare_via(m, True, fill_fraction) for m in (1, 2)]
R_series = fill_fraction * R_filled + (1 - fill_fraction) * R_empty
assert abs(R_uncapped - uncapped_coarse) < 0.5
assert abs(R_partial - partial_coarse) < 0.5
assert R_filled < R_uncapped < R_empty
assert R_series < R_partial < R_empty

# Plating of an empty via that matches the filled one
equal_plating = (D - d * np.sqrt(1 - k_sn / k_cu)) / 2
root = brentq(lambda t: via_resistance(t, 0.0) - R_filled, 10e-6, 100e-6)
assert abs(root / equal_plating - 1) < 1e-8

# Peak spreading resistance of one surface foil, heat landing evenly,
# with the square cell replaced by a disc of equal area
a, b = D / 2, cell_radius
R_foil = (b**2 * np.log(b / a) / (b**2 - a**2) - 0.5) / (2 * np.pi * k_cu * foil)


def foil_gradient(r):
    outer_heat = quad(lambda s: 2 * np.pi * s, r, b)[0] / (np.pi * (b**2 - a**2))
    return outer_heat / (2 * np.pi * r * k_cu * foil)


assert abs(quad(foil_gradient, a, b)[0] / R_foil - 1) < 1e-8

# Other neglected effects
k_hot = k_cu + k_slope * (T_use - T_ref)
R_hot_empty = via_resistance(plating, 0.0, k_hot)
R_hot_filled = via_resistance(plating, k_sn, k_hot)
R_thin_empty = via_resistance(thin_plating, 0.0)
R_thin_filled = via_resistance(thin_plating, k_sn)
G_air = k_air * A_sn / L
G_rad = 4 * Stefan_Boltzmann * (T_use + zero_Celsius)**3 * A_sn
bore_percent = 100 * (G_air + G_rad) * R_empty
count, power = 16, 2.0


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Board thickness L", L * 1e3, 1, "mm")
show("Outer diameter D", D * 1e3, 2, "mm")
show("Copper plating t", plating * 1e6, 0, "um")
show("Bore d", d * 1e3, 2, "mm")
show("Copper conductivity", k_cu, 0, "W/mK")
show("Solder conductivity", k_sn, 0, "W/mK")
show("Copper area", A_cu * 1e6, 5, "mm^2")
show("Solder area", A_sn * 1e6, 5, "mm^2")
show("Solder/copper area ratio", A_sn / A_cu, 3, "")
show("Copper conductance", k_cu * A_cu / L * 1e3, 3, "mW/K")
show("Solder conductance", k_sn * A_sn / L * 1e3, 3, "mW/K")
show("Solder/copper conductance ratio", k_sn * A_sn / (k_cu * A_cu), 4, "")
show("R empty, formula", R_empty, 1, "K/W")
show("R filled, formula", R_filled, 1, "K/W")
show("R empty with air, heat equation", R_empty_numeric, 1, "K/W")
show("R filled, heat equation", R_numeric, 1, "K/W")
print(f"Largest departure from linear profile: {profile_error:.0e} of total drop")
show("Reduction by filling", R_empty - R_filled, 1, "K/W")
show("Relative reduction", 100 * (1 - R_filled / R_empty), 1, "%")
show("Heat share of copper when filled", 100 * copper_share, 1, "%")
show("Heat share of solder when filled", 100 * (1 - copper_share), 1, "%")
show("Equivalent plating of empty via", equal_plating * 1e6, 1, "um")
show("Number of vias in array", count, 0, "")
show("Total heat through array", power, 1, "W")
show("Array drop, empty", power * R_empty / count, 1, "K")
show("Array drop, filled", power * R_filled / count, 1, "K")
show("Bond resistance in test", poor_bond * 1e6, 0, "mm^2 K/W")
show("R filled, solder ends uncapped (last digit not converged)", R_uncapped, 1, "K/W")
show("Filled fraction in partial case", 100 * fill_fraction, 0, "%")
show("R partial fill, heat equation", R_partial, 1, "K/W")
show("R partial fill, series estimate", R_series, 1, "K/W")
show("Laminate conductivity (rough)", k_lam, 1, "W/mK")
show("Via pitch", pitch * 1e3, 1, "mm")
show("R of laminate in one cell", R_lam, 0, "K/W")
show("R filled with laminate in parallel", R_with_lam, 1, "K/W")
show("Air conductivity (rough)", k_air, 3, "W/mK")
show("Air and radiation in bore / copper, upper bound", bore_percent, 3, "%")
show("Foil thickness (rough)", foil * 1e6, 0, "um")
show("Equal-area cell radius", cell_radius * 1e3, 3, "mm")
show("Peak foil resistance, one face, equal-area disc", R_foil, 1, "K/W")
show("Thin plating case", thin_plating * 1e6, 0, "um")
show("R empty, thin plating", R_thin_empty, 1, "K/W")
show("R filled, thin plating", R_thin_filled, 1, "K/W")
show("Copper conductivity slope (rough)", k_slope, 2, "W/mK per K")
show("Reference temperature", T_ref, 0, "C")
show("Temperature of use", T_use, 0, "C")
show("R empty, hot copper", R_hot_empty, 1, "K/W")
show("R filled, hot copper", R_hot_filled, 1, "K/W")
print("tests ok")
```

Printed output:

```
Board thickness L: 1.6 mm
Outer diameter D: 0.30 mm
Copper plating t: 25 um
Bore d: 0.25 mm
Copper conductivity: 400 W/mK
Solder conductivity: 50 W/mK
Copper area: 0.02160 mm^2
Solder area: 0.04909 mm^2
Solder/copper area ratio: 2.273
Copper conductance: 5.400 mW/K
Solder conductance: 1.534 mW/K
Solder/copper conductance ratio: 0.2841
R empty, formula: 185.2 K/W
R filled, formula: 144.2 K/W
R empty with air, heat equation: 185.2 K/W
R filled, heat equation: 144.2 K/W
Largest departure from linear profile: 1e-12 of total drop
Reduction by filling: 41.0 K/W
Relative reduction: 22.1 %
Heat share of copper when filled: 77.9 %
Heat share of solder when filled: 22.1 %
Equivalent plating of empty via: 33.1 um
Number of vias in array: 16
Total heat through array: 2.0 W
Array drop, empty: 23.1 K
Array drop, filled: 18.0 K
Bond resistance in test: 10 mm^2 K/W
R filled, solder ends uncapped (last digit not converged): 146.1 K/W
Filled fraction in partial case: 75 %
R partial fill, heat equation: 155.4 K/W
R partial fill, series estimate: 154.5 K/W
Laminate conductivity (rough): 0.3 W/mK
Via pitch: 1.0 mm
R of laminate in one cell: 5739 K/W
R filled with laminate in parallel: 140.7 K/W
Air conductivity (rough): 0.026 W/mK
Air and radiation in bore / copper, upper bound: 0.025 %
Foil thickness (rough): 35 um
Equal-area cell radius: 0.564 mm
Peak foil resistance, one face, equal-area disc: 10.5 K/W
Thin plating case: 20 um
R empty, thin plating: 227.4 K/W
R filled, thin plating: 165.1 K/W
Copper conductivity slope (rough): -0.07 W/mK per K
Reference temperature: 25 C
Temperature of use: 100 C
R empty, hot copper: 187.7 K/W
R filled, hot copper: 145.7 K/W
tests ok
```
